# Frozen or flowing interaction in static renormalization of an Anderson dot: verification in Python

```python
"""Static functional renormalization flow of the Anderson impurity at T = 0.

Result under test: with flowing levels V_up, V_dn and flowing interaction W,
the conductance plateau has half-height width -> e*U/pi for U >> Gamma
(2*j0*U/pi if W is frozen at U, j0 = first zero of the Bessel function J0),
and the Zeeman energy that halves the central conductance falls off as
Gamma*exp(-U/(pi*Gamma)).

Symbols: Gamma = half-width of the level, U = bare interaction, gate = level
measured from the particle-hole symmetric point, x = cutoff + Gamma, t = 1/x.
Inside the functions energies are in units of Gamma, and u = U/Gamma.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import j0, j1, y0, y1, jn_zeros, sici

pi = np.pi


def make_rhs(vertex_flows):
    def rhs(t, state):
        up, dn, w = (float(s) for s in state)
        den_up, den_dn = 1 + (t * up)**2, 1 + (t * dn)**2
        dw = 0.0
        if vertex_flows:
            dw = -2 * w * w * t * t * up * dn / (pi * den_up * den_dn)
        return [-w * dn / (pi * den_dn), -w * up / (pi * den_up), dw]
    return rhs


def flow(up, dn, u, vertex_flows=True):
    """Integrate from infinite cutoff (t=0) to zero cutoff (t=1)."""
    sol = solve_ivp(make_rhs(vertex_flows), (0.0, 1.0), [up, dn, u],
                    method="DOP853", rtol=1e-10, atol=1e-40)
    assert sol.success
    return sol.y[:, -1]


def conductance(up, dn):
    """In units of e^2/h, symmetric coupling."""
    return 1 / (1 + up**2) + 1 / (1 + dn**2)


def plateau_width(u, vertex_flows):
    """Gate range between the half-height points, divided by U."""
    def excess(gate):
        return flow(gate, gate, u, vertex_flows)[0] - 1
    return 2 * brentq(excess, 0.1 * u, 1.5 * u, xtol=1e-9) / u


def half_field(u, vertex_flows):
    """Zeeman energy / Gamma that halves the conductance at gate = 0."""
    def reached(t, state):
        return t * state[0] - 1
    reached.terminal = True

    def mismatch(log_level):
        b = np.exp(log_level)
        sol = solve_ivp(make_rhs(vertex_flows), (0.0, 3.0), [b, -b, u],
                        method="DOP853", rtol=1e-10, atol=1e-40,
                        events=reached)
        assert len(sol.t_events[0]) == 1
        return sol.t_events[0][0] - 1
    return 2 * np.exp(brentq(mismatch, -u / pi - 1.5, -u / pi + 1.5))


# --- Grassmann integral over one frequency pair: origin of the flow ---------
def left_multiply(element, generators):
    for g in reversed(generators):
        new = {}
        for mask, coef in element.items():
            if not (mask >> g) & 1:
                odd = bin(mask & ((1 << g) - 1)).count("1") % 2
                new[mask | (1 << g)] = -coef if odd else coef
        element = new
    return element


def field_index(spin, freq, plain):
    if freq == 0:
        return 2 * spin + plain
    return 4 + 2 * (2 * spin + (freq > 0)) + plain


def eliminate_shell(coupling, a, levels):
    """Static level shift (spin up) and vertex after removing modes +-a."""
    terms = []
    for spin in (0, 1):
        for k in (-1, 1):
            terms.append((1j * k * a - levels[spin],
                          [field_index(spin, k, 0), field_index(spin, k, 1)]))
    for k1 in (-1, 0, 1):
        for k2 in (-1, 0, 1):
            for k3 in (-1, 0, 1):
                k4 = k1 + k3 - k2
                if abs(k4) <= 1:
                    terms.append((-coupling, [
                        field_index(0, k1, 0), field_index(0, k2, 1),
                        field_index(1, k3, 0), field_index(1, k4, 1)]))
    weight = {0: 1.0 + 0j}
    for coef, generators in terms:
        for mask, value in left_multiply(weight, generators).items():
            weight[mask] = weight.get(mask, 0) + coef * value
    shell = 0b111111110000
    c0 = weight[shell]
    c_up = weight.get(shell | 0b0011, 0) / c0
    c_dn = weight.get(shell | 0b1100, 0) / c0
    c_both = weight.get(shell | 0b1111, 0) / c0
    return (-c_up).real, (-(c_both - c_up * c_dn)).real


a, lev = 1.3, (0.7, -0.4)
small = 1e-3
shift_p, vertex_p = eliminate_shell(small, a, lev)
shift_m, vertex_m = eliminate_shell(-small, a, lev)
d_up, d_dn = a**2 + lev[0]**2, a**2 + lev[1]**2
shift_1 = (shift_p - shift_m) / (2 * small)
vertex_2 = (vertex_p + vertex_m) / (2 * small**2)
assert abs(shift_1 + 2 * lev[1] / d_dn) < 1e-5
assert abs(vertex_2 + 4 * lev[0] * lev[1] / (d_up * d_dn)) < 1e-5

# --- Initial condition: first order in U must be the Hartree shift ----------
gate, weak = 0.8, 1e-4
filling = quad(lambda e: 1 / (pi * ((e - gate)**2 + 1)), -np.inf, 0)[0]
first_order = (flow(gate, gate, weak)[0] - gate) / weak
assert abs(first_order - (filling - 0.5)) < 1e-4

# --- Transmission by wave matching on a chain at the band centre ------------
hop, link, level = 1.0, 0.3, 0.11
# unknowns: reflected amplitude, dot amplitude, transmitted amplitude
ph = 1j                                   # exp(i k) at k = pi/2
matrix = np.array([[hop * ph**2, link, 0],
                   [-link * ph, level, -link * ph],
                   [0, link, hop * ph**2]])
source = np.array([-hop * ph**-2, link * ph**-1, 0])
amplitude = np.linalg.solve(matrix, source)
width_chain = 2 * link**2 / hop
assert abs(abs(amplitude[2])**2
           - width_chain**2 / (level**2 + width_chain**2)) < 1e-12

# --- Frozen interaction: Bessel solution against the integrated flow --------
for u, ratio in ((10.0, 0.3), (10.0, 0.9), (20.0, 0.5)):
    v = pi * flow(ratio * u, ratio * u, u, False)[0] / u
    vg = pi * ratio
    top = v * (y0(vg) * j1(v) - j0(vg) * y1(v))
    bottom = y0(vg) * j0(v) - j0(vg) * y0(v)
    assert abs(top / bottom / (pi / u) - 1) < 1e-6

# --- Flowing interaction: invariant, inside and outside the plateau ---------
for u, ratio in ((10.0, 0.2), (20.0, 0.4), (20.0, 0.6)):
    v, _, w = flow(ratio * u, ratio * u, u)
    assert abs(v / w / (ratio * np.exp(-w / (pi * (1 + v * v)))) - 1) < 1e-6


def screened_ratio(ratio):
    """Interaction left deep inside the plateau, divided by U."""
    vg = pi * ratio

    def integrand(el):
        return 1 / np.sqrt(1 - (2 * vg * el * np.exp(-el))**2) - 1
    return np.exp(-quad(integrand, 0, 40, limit=200, points=[1.0])[0])


u, ratio = 40.0, 0.25
v, _, w = flow(ratio * u, ratio * u, u)
w_star = screened_ratio(ratio) * u
assert abs(w / w_star - 1) < 1e-4
assert abs(v / (w_star * ratio * np.exp(-w_star / pi)) - 1) < 1e-3

# --- Plateau width ----------------------------------------------------------
limit_flowing = np.e / pi
limit_frozen = 2 * jn_zeros(0, 1)[0] / pi
ratios = (20.0, 80.0, 320.0)
widths_flowing = [plateau_width(r, True) for r in ratios]
widths_frozen = [plateau_width(r, False) for r in ratios]
assert abs(widths_flowing[-1] / limit_flowing - 1) < 0.01
assert abs(widths_frozen[-1] / limit_frozen - 1) < 0.02

# --- Linear field response, off centre and at the centre --------------------
for gate in (0.0, 4.0):
    b = 1e-5
    up, dn, w = flow(gate + b, gate - b, 20.0)
    mean = (up + dn) / 2
    gain = (up - dn) / (2 * b)
    assert abs(gain / np.exp(w / (pi * (1 + mean**2))) - 1) < 1e-3

# --- Half-height field ------------------------------------------------------
g20 = pi / 20
v0 = pi * half_field(20.0, False) / 2 / 20
left = y0(v0) / j0(v0)
right = (y0(g20) + y1(g20)) / (j0(g20) + j1(g20))
assert abs(left / right - 1) < 1e-6
far_80, far_160 = half_field(80.0, True), half_field(160.0, True)
prefactor_flowing = far_160 * np.exp(160 / pi)
prefactor_frozen = half_field(160.0, False) * np.exp(160 / pi)
slope = np.log(far_160 / far_80) / 80
assert abs(prefactor_flowing / 2 - 1) < 0.1
assert abs(prefactor_frozen / (2 * np.exp(0.5)) - 1) < 0.1
assert abs(slope * pi + 1) < 0.01


# --- Second order in U/(pi Gamma): flow against full perturbation theory ----
def response(u):
    return flow(1e-6, -1e-6, u)[0] / 1e-6


def propagator(tau):
    """pi times the local propagator at imaginary time tau, gate = 0."""
    si, ci = sici(tau)
    return ci * np.sin(tau) + (pi / 2 - si) * np.cos(tau)


step = 0.05
flow_second = (response(step) + response(-step) - 2) / (2 * (step / pi)**2)
sunrise = quad(lambda s: propagator(s)**2 * (1 - s * propagator(s)),
               1e-12, 60, limit=400)[0]
full_second = 1 - 2 * sunrise / pi
assert abs(flow_second - 0.5) < 1e-3
assert abs(full_second - flow_second) < 0.1 * abs(full_second - 1.0)

# --- Worked example ---------------------------------------------------------
U_meV, Gamma_meV, g_factor = 2.0, 0.1, 2.0
u = U_meV / Gamma_meV
mu_B = constants.physical_constants["Bohr magneton in eV/T"][0] * 1e3
quantum = constants.e**2 / constants.h
field_unit = Gamma_meV / (g_factor * mu_B) * 1e3      # mT per Gamma
print(f"U = {U_meV:.1f} meV, Gamma = {Gamma_meV:.1f} meV, g = {g_factor:.1f}")
print(f"U/Gamma = {u:.1f}, U/(pi Gamma) = {u/pi:.4f}")
print(f"2e^2/h = {2*quantum*1e6:.3f} microsiemens")
print("gate/U | V_end (meV) | U_end (meV) | G (e^2/h) | field gain")
for ratio in (0.0, 0.1, 0.2, 0.3, 0.4, 0.45, 0.5, 0.6):
    v, _, w = flow(ratio * u, ratio * u, u)
    gain = np.exp(w / (pi * (1 + v * v)))
    print(f"{ratio:.2f} | {v*Gamma_meV:.3e} | {w*Gamma_meV:.4f} | "
          f"{conductance(v, v):.4f} | {gain:.2f}")
    if ratio <= 0.2:
        assert conductance(v, v) > 1.98
print("frozen interaction: gate/U | V_end (meV) | G (e^2/h)")
for ratio in (0.2, 0.4, 0.6, 0.7, 0.8):
    v = flow(ratio * u, ratio * u, u, False)[0]
    print(f"{ratio:.2f} | {v*Gamma_meV:.3e} | {conductance(v, v):.4f}")
print(f"screened interaction ratio at gate 0.2 U: {screened_ratio(0.2):.4f}")
print("U/Gamma | width/U flowing | width/U frozen")
for r, wa, wb in zip(ratios, widths_flowing, widths_frozen):
    print(f"{r:.0f} | {wa:.4f} | {wb:.4f}")
print(f"limits: e/pi = {limit_flowing:.4f}, 2 j0/pi = {limit_frozen:.4f}")
print(f"example width, flowing: {widths_flowing[0]*U_meV:.4f} meV")
print(f"example width, frozen: {widths_frozen[0]*U_meV:.4f} meV")
half = half_field(u, True)
half_frozen = half_field(u, False)
print(f"half-height Zeeman energy: {half*Gamma_meV*1e3:.4f} microeV")
print(f"half-height field, flowing: {half*field_unit:.3f} mT")
print(f"half-height field, frozen: {half_frozen*field_unit:.3f} mT")
print("B/B_half | V_up (meV) | U_end (meV) | G (e^2/h), gate = 0")
for part in (0.1, 0.3, 1.0, 2.0):
    up, dn, w = flow(part * half / 2, -part * half / 2, u)
    print(f"{part:.1f} | {up*Gamma_meV:.4f} | {w*Gamma_meV:.3f} | "
          f"{conductance(up, dn):.4f}")
    if part == 1.0:
        assert abs(conductance(up, dn) - 1) < 1e-5
print("U (meV) | half-height field (mT), Gamma fixed")
for r in (10.0, 15.0, 20.0, 25.0):
    print(f"{r*Gamma_meV:.1f} | {half_field(r, True)*field_unit:.3f}")
print(f"slope of ln(half field) in U/Gamma, 80 to 160: {slope:.5f}")
print(f"-1/pi = {-1/pi:.5f}, Kondo value -pi/8 = {-pi/8:.5f}")
print(f"prefactor at U/Gamma=160, flowing: {prefactor_flowing:.4f} Gamma")
print(f"prefactor at U/Gamma=160, frozen: {prefactor_frozen:.4f} Gamma")
print(f"second-order coefficient, flow: {flow_second:.4f}")
print(f"second-order coefficient, full: {full_second:.4f}")
print("every check passed")
```

Output:

```
U = 2.0 meV, Gamma = 0.1 meV, g = 2.0
U/Gamma = 20.0, U/(pi Gamma) = 6.3662
2e^2/h = 77.481 microsiemens
gate/U | V_end (meV) | U_end (meV) | G (e^2/h) | field gain
0.00 | 0.000e+00 | 2.0000 | 2.0000 | 581.84
0.10 | 4.478e-04 | 1.9010 | 2.0000 | 424.57
0.20 | 1.964e-03 | 1.6008 | 1.9992 | 162.98
0.30 | 1.035e-02 | 1.0992 | 1.9788 | 31.87
0.40 | 5.792e-02 | 0.5878 | 1.4976 | 4.06
0.45 | 1.125e-01 | 0.5167 | 0.8823 | 2.07
0.50 | 1.827e-01 | 0.5452 | 0.4609 | 1.49
0.60 | 3.454e-01 | 0.6807 | 0.1547 | 1.18
frozen interaction: gate/U | V_end (meV) | G (e^2/h)
0.20 | 7.637e-04 | 1.9999
0.40 | 2.331e-03 | 1.9989
0.60 | 1.746e-02 | 1.9408
0.70 | 1.758e-01 | 0.4889
0.80 | 4.359e-01 | 0.1000
screened interaction ratio at gate 0.2 U: 0.8000
U/Gamma | width/U flowing | width/U frozen
20 | 0.8798 | 1.3423
80 | 0.8662 | 1.4877
320 | 0.8653 | 1.5209
limits: e/pi = 0.8653, 2 j0/pi = 1.5310
example width, flowing: 1.7597 meV
example width, frozen: 2.6846 meV
half-height Zeeman energy: 0.3642 microeV
half-height field, flowing: 3.146 mT
half-height field, frozen: 4.420 mT
B/B_half | V_up (meV) | U_end (meV) | G (e^2/h), gate = 0
0.1 | 0.0106 | 2.019 | 1.9778
0.3 | 0.0316 | 2.169 | 1.8186
1.0 | 0.1000 | 3.595 | 1.0000
2.0 | 0.1809 | 6.710 | 0.4680
U (meV) | half-height field (mT), Gamma fixed
1.0 | 78.963
1.5 | 15.694
2.0 | 3.146
2.5 | 0.634
slope of ln(half field) in U/Gamma, 80 to 160: -0.31841
-1/pi = -0.31831, Kondo value -pi/8 = -0.39270
prefactor at U/Gamma=160, flowing: 2.0160 Gamma
prefactor at U/Gamma=160, frozen: 3.2501 Gamma
second-order coefficient, flow: 0.5000
second-order coefficient, full: 0.5326
every check passed
```
